# Convergence settings for EM fits of censored two-population Weibull breakdown data: test program

```python
"""
Result under test: expectation-maximisation (EM) for a two-population Weibull
mixture with right-censored times never lowers the observed-data likelihood,
and from suitable starts reaches the best interior maximum.
S(t) = p exp[-(t/eta_e)^beta_e] + (1-p) exp[-(t/eta_i)^beta_i]
theta = (p, beta_e, eta_e, beta_i, eta_i); e extrinsic, i intrinsic; times in s
failed = 1 for a breakdown, 0 for a unit taken off stress unbroken
lnL = log-likelihood with times measured in seconds
The likelihood is unbounded for beta -> infinity, so beta is kept in a range.
"""
import numpy as np
from scipy.optimize import brentq, minimize
from scipy.stats import weibull_min
from scipy import constants

SHAPE_MIN, SHAPE_MAX = 0.1, 10.0
TRUE = np.array([0.10, 0.8, 10.0, 1.6, 1000.0])
OVERLAPPING = np.array([0.10, 0.8, 50.0, 1.6, 1000.0])
N_UNITS, T_END, T_REMOVAL = 600, 1200.0, 4000.0
NAMES = ["p", "beta_e", "eta_e", "beta_i", "eta_i"]


def component_logs(theta, t, failed):
    """Log of p_k f_k for failures and of p_k S_k for survivors."""
    p, be, ee, bi, ei = theta
    rows = []
    for frac, b, eta in ((p, be, ee), (1 - p, bi, ei)):
        z = b * np.log(t / eta)
        with np.errstate(over="ignore"):
            rows.append(np.log(frac) + failed * (np.log(b) - np.log(t) + z)
                        - np.exp(z))
    return np.array(rows)


def loglik(theta, t, failed):
    a = component_logs(theta, t, failed)
    return np.logaddexp(a[0], a[1]).sum()


def label_weights(theta, t, failed):
    a = component_logs(theta, t, failed)
    return np.exp(a - np.logaddexp(a[0], a[1]))


def weighted_weibull(w, t, failed):
    """Exact constrained maximum of the weighted censored likelihood."""
    t_max = t.max()
    logs = np.log(t / t_max)
    events = (w * failed).sum()
    mean_log = (w * failed * logs).sum() / events

    def score(b):
        y = w * np.exp(b * logs)
        return 1 / b + mean_log - (y * logs).sum() / y.sum()

    if score(SHAPE_MIN) <= 0:
        b = SHAPE_MIN
    elif score(SHAPE_MAX) >= 0:
        b = SHAPE_MAX
    else:
        b = brentq(score, SHAPE_MIN, SHAPE_MAX, xtol=1e-12)
    eta = t_max * ((w * np.exp(b * logs)).sum() / events) ** (1 / b)
    return b, eta


def maximise(w, t, failed):
    be, ee = weighted_weibull(w[0], t, failed)
    bi, ei = weighted_weibull(w[1], t, failed)
    return np.array([w[0].mean(), be, ee, bi, ei])


def em_step(theta, t, failed):
    return maximise(label_weights(theta, t, failed), t, failed)


def ordered(theta):
    """Call the population with the smaller scale extrinsic."""
    p, be, ee, bi, ei = theta
    return np.array(theta) if ee <= ei else np.array([1 - p, bi, ei, be, ee])


def to_free(theta):
    p = theta[0]
    return np.concatenate(([np.log(p / (1 - p))], np.log(theta[1:])))


def from_free(x):
    return np.concatenate(([1 / (1 + np.exp(-x[0]))], np.exp(x[1:])))


FREE_LOW = np.array([-12, np.log(SHAPE_MIN), -10, np.log(SHAPE_MIN), -10])
FREE_HIGH = np.array([12, np.log(SHAPE_MAX), 15, np.log(SHAPE_MAX), 15])


def run_em(start, t, failed, gain_stop=1e-9, max_steps=6000):
    """EM with extrapolation; a jump is kept only if the likelihood rises.

    Returns the end point, its lnL, the gains of all plain EM steps and
    whether the gain fell below the stopping value.
    """
    theta = np.array(start, float)
    value = loglik(theta, t, failed)
    gains = []
    while len(gains) < max_steps:
        one = em_step(theta, t, failed)
        two = em_step(one, t, failed)
        value_one, value_two = loglik(one, t, failed), loglik(two, t, failed)
        gains += [value_one - value, value_two - value_one]
        total_gain = value_two - value
        x0, x1, x2 = to_free(theta), to_free(one), to_free(two)
        theta, value = two, value_two
        if total_gain < gain_stop:
            return ordered(theta), value, np.array(gains), True
        first = x1 - x0
        change = x2 - x1 - first
        stretch = min(np.linalg.norm(first)
                      / max(np.linalg.norm(change), 1e-300), 100.0)
        for _ in range(6):
            if stretch <= 1.01:
                break
            x = x0 + 2 * stretch * first + stretch ** 2 * change
            trial = from_free(np.clip(x, FREE_LOW, FREE_HIGH))
            value_trial = loglik(trial, t, failed)
            if value_trial > value:
                theta, value = trial, value_trial
                break
            stretch = (1 + stretch) / 2
    return ordered(theta), value, np.array(gains), False


def em_rate(theta, t, failed, h=1e-4):
    """Largest factor by which a small error survives one plain EM step."""
    x = to_free(theta)
    columns = [(to_free(em_step(from_free(x + e), t, failed))
                - to_free(em_step(from_free(x - e), t, failed))) / (2 * h)
               for e in h * np.eye(5)]
    return np.abs(np.linalg.eigvals(np.array(columns).T)).max()


def second_derivatives(function, x, h=1e-3):
    steps = h * np.eye(len(x))
    return np.array([[(function(x + a + b) - function(x + a - b)
                       - function(x - a + b) + function(x - a - b))
                      / (4 * h * h) for b in steps] for a in steps])


def direct_fit(start, t, failed):
    """Quasi-Newton climb of the observed-data likelihood, without EM."""
    shape_box = (np.log(SHAPE_MIN), np.log(SHAPE_MAX))
    box = [(-7, 7), shape_box, (-3, 10), shape_box, (-3, 10)]
    res = minimize(lambda x: -loglik(from_free(x), t, failed) / len(t),
                   to_free(start), method="L-BFGS-B", jac="3-point",
                   bounds=box,
                   options={"ftol": 1e-14, "gtol": 1e-7, "maxiter": 300})
    return ordered(from_free(res.x))


def draw_lifetimes(theta, n, rng):
    p, be, ee, bi, ei = theta
    defective = rng.random(n) < p
    t_e = ee * rng.exponential(size=n) ** (1 / be)
    t_i = ei * rng.exponential(size=n) ** (1 / bi)
    return defective, t_e, t_i


def censor(life, removal):
    failed = (life <= removal).astype(float)
    return np.minimum(life, removal), failed


def draw_removal(n, rng):
    return np.minimum(T_END, rng.exponential(T_REMOVAL, n))


def time_to_fraction(theta, fraction):
    p, be, ee, bi, ei = theta

    def excess(log_t):
        t = np.exp(log_t)
        return (-p * np.expm1(-(t / ee) ** be)
                - (1 - p) * np.expm1(-(t / ei) ** bi) - fraction)
    return np.exp(brentq(excess, -25, 12))


# ---------- simulated test data ----------
rng = np.random.default_rng(20)
defective, t_e, t_i = draw_lifetimes(TRUE, N_UNITS, rng)
t, failed = censor(np.where(defective, t_e, t_i), draw_removal(N_UNITS, rng))
print("true p, beta_e, eta_e/s, beta_i, eta_i/s:", *TRUE)
print(f"units {N_UNITS}, end of test {T_END:.0f} s, "
      f"mean random removal time {T_REMOVAL:.0f} s")
print(f"breakdowns {int(failed.sum())}, censored {int((1-failed).sum())}, "
      f"of these removed early {int(((1-failed)*(t < T_END)).sum())}")
print(f"defective units in sample {int(defective.sum())}")

# ---------- label weights against counted labels ----------
mc_def, mc_e, mc_i = draw_lifetimes(TRUE, 400000, rng)
mc_life = np.where(mc_def, mc_e, mc_i)
t_probe = np.array([20.0])
w_surv = label_weights(TRUE, t_probe, np.array([0.0]))[0, 0]
w_fail = label_weights(TRUE, t_probe, np.array([1.0]))[0, 0]
count_surv = mc_def[mc_life > t_probe[0]].mean()
count_fail = mc_def[np.abs(mc_life - t_probe[0]) < 1].mean()
assert abs(w_surv - count_surv) < 0.002   # several sampling errors
assert abs(w_fail - count_fail) < 0.05    # several sampling errors
print(f"extrinsic weight at {t_probe[0]:.0f} s, survivor: {w_surv:.4f}, "
      f"counted {count_surv:.4f}")
print(f"extrinsic weight at {t_probe[0]:.0f} s, breakdown: {w_fail:.3f}, "
      f"counted {count_fail:.3f}")

# ---------- M-step by root finding against a numerical search ----------
w_test = label_weights(TRUE, t, failed)
for k in range(2):
    b_fit, eta_fit = weighted_weibull(w_test[k], t, failed)

    def negative_weighted(x, w=w_test[k]):
        law = weibull_min(np.exp(x[0]), scale=np.exp(x[1]))
        return -(w * np.where(failed == 1, law.logpdf(t), law.logsf(t))).sum()
    search = minimize(negative_weighted, [0.0, np.log(200.0)],
                      method="Nelder-Mead",
                      options={"xatol": 1e-7, "fatol": 1e-9, "maxiter": 1000})
    assert np.allclose(np.exp(search.x), [b_fit, eta_fit], rtol=1e-4)


# ---------- gain in likelihood is at least the gain in Q ----------
def loglik_from_library(theta):
    p, be, ee, bi, ei = theta
    e, i = weibull_min(be, scale=ee), weibull_min(bi, scale=ei)
    dens = p * e.pdf(t) + (1 - p) * i.pdf(t)
    surv = p * e.sf(t) + (1 - p) * i.sf(t)
    return np.log(np.where(failed == 1, dens, surv)).sum()


starts = [(0.10, 1.0, 30.0, 1.0, 800.0),
          (0.50, 1.0, 100.0, 1.0, 1000.0),
          (0.05, 0.5, 5.0, 2.0, 1000.0),
          (0.30, 2.0, 300.0, 2.0, 1000.0),
          (0.50, 0.5, 500.0, 3.0, 500.0),
          (0.02, 8.0, 700.0, 1.0, 800.0),
          (0.50, 1.0, 600.0, 1.0, 600.0)]
theta = np.array(starts[1])
climb = [loglik_from_library(theta)]
for step in range(20):
    w = label_weights(theta, t, failed)
    new = maximise(w, t, failed)
    gain_q = (w * (component_logs(new, t, failed)
                   - component_logs(theta, t, failed))).sum()
    climb.append(loglik_from_library(new))
    gain_l = climb[-1] - climb[-2]
    assert gain_q > -1e-8 and gain_l > gain_q - 1e-8  # rounding of long sums
    if step == 0:
        print(f"first step of start 2: gain in Q {gain_q:.3f}, "
              f"gain in lnL {gain_l:.3f}")
    theta = new
print("plain EM, start 2, lnL after steps 0, 1, 5, 20:",
      *[f"{climb[k]:.3f}" for k in (0, 1, 5, 20)])

# ---------- several starting points ----------
print("each start: p, beta_e, eta_e/s, beta_i, eta_i/s; then its end point")
ends, finals, worst = [], [], np.inf
for number, start in enumerate(starts, 1):
    end, value, gains, settled = run_em(start, t, failed)
    assert settled and np.isfinite(value)
    worst = min(worst, gains.min())
    ends.append(end)
    finals.append(value)
    print(f"start {number}:", *start)
    print(f"  end: {end[0]:.4f} {end[1]:.3f} {end[2]:.2f} {end[3]:.3f} "
          f"{end[4]:.1f}; lnL {value:.4f}; EM steps {len(gains)}")
finals = np.array(finals)
assert worst > -1e-9   # only rounding may make a gain negative
best = ends[int(finals.argmax())]
best_l = finals.max()
reached = int((best_l - finals < 1e-4).sum())
assert reached >= 3
print(f"smallest gain in any EM step of any start: {worst:.1e}")
print(f"starts that reach the best lnL: {reached} of {len(starts)}")

# ---------- start 7, identical components: ends at single-Weibull fit ------
# This point is stationary but unstable: at unequal fractions, rounding alone
# can let continued EM steps leave it.
b_one, eta_one = weighted_weibull(np.ones(N_UNITS), t, failed)
single = np.array([0.5, b_one, eta_one, b_one, eta_one])
single_l = loglik(single, t, failed)
assert abs(finals[-1] - single_l) < 1e-6
assert best_l - single_l > 5
x_single = to_free(single)
slopes = [(loglik(from_free(x_single + e), t, failed)
           - loglik(from_free(x_single - e), t, failed)) / 2e-4
          for e in 1e-4 * np.eye(5)]
assert np.abs(slopes).max() < 1e-2
print(f"single Weibull: beta {b_one:.3f}, eta {eta_one:.1f} s, "
      f"lnL {single_l:.4f}")
print(f"lnL of mixture minus single Weibull: {best_l-single_l:.2f}")

# ---------- faulty survivor weights make the likelihood fall ----------
wrong = maximise(label_weights(best, t, np.ones(N_UNITS)), t, failed)
fall = best_l - loglik(wrong, t, failed)
assert fall > 1e-3
print(f"density weights for survivors: lnL falls by {fall:.3f} in one step")

# ---------- the likelihood has no upper bound ----------
t_spike = np.sort(t[failed == 1])[int(failed.sum()) // 2]


def spike_loglik(power):
    return loglik((1 / N_UNITS, 10.0 ** power, t_spike, b_one, eta_one),
                  t, failed)


assert np.isclose(spike_loglik(200) - spike_loglik(100), 100 * np.log(10),
                  atol=1e-6)
assert spike_loglik(200) > best_l
power_cross = 200 - (spike_loglik(200) - best_l) / np.log(10)
print(f"spike at {t_spike:.1f} s beats best fit above "
      f"log10(beta) = {power_cross:.1f}")

# ---------- curvature, convergence rate and direct maximisation ----------
x_best = to_free(best)
w_best = label_weights(best, t, failed)
info_observed = -second_derivatives(
    lambda x: loglik(from_free(x), t, failed), x_best)
info_complete = -second_derivatives(
    lambda x: (w_best * component_logs(from_free(x), t, failed)).sum(), x_best)
assert np.linalg.eigvalsh(info_observed).min() > 0  # a true interior maximum
rate = em_rate(best, t, failed)
rate_info = 1 - np.linalg.eigvals(
    np.linalg.solve(info_complete, info_observed)).real.min()
assert abs(rate - rate_info) < 1e-3   # finite-difference error
print(f"error kept per plain EM step: {rate:.4f}, "
      f"from information {rate_info:.4f}")

rng_hard = np.random.default_rng(20)
hd, h_e, h_i = draw_lifetimes(OVERLAPPING, N_UNITS, rng_hard)
t_hard, f_hard = censor(np.where(hd, h_e, h_i),
                        draw_removal(N_UNITS, rng_hard))
hard, hard_l, hard_gains, hard_settled = run_em(starts[0], t_hard, f_hard)
assert hard_gains.min() > -1e-9
print(f"hard case, true eta_e {OVERLAPPING[2]:.0f} s: settled {hard_settled}, "
      f"EM steps {len(hard_gains)}")
print(f"  end: {hard[0]:.4f} {hard[1]:.3f} {hard[2]:.2f} {hard[3]:.3f} "
      f"{hard[4]:.1f}; error kept per step "
      f"{em_rate(hard, t_hard, f_hard):.5f}")

errors = np.sqrt(np.diag(np.linalg.inv(info_observed)))
direct = direct_fit(TRUE, t, failed)
assert abs(loglik(direct, t, failed) - best_l) < 1e-4
assert np.all(np.abs(to_free(direct) - x_best) < 0.03 * errors)
assert np.all(np.abs(to_free(TRUE) - x_best) < 4 * errors)
print(f"direct maximisation: lnL {loglik(direct, t, failed):.4f}")

boot, boot_t1 = [], []
for _ in range(60):
    bd, b_e, b_i = draw_lifetimes(best, N_UNITS, rng)
    tb, fb = censor(np.where(bd, b_e, b_i), draw_removal(N_UNITS, rng))
    fit = direct_fit(best, tb, fb)
    boot.append(to_free(fit))
    boot_t1.append(time_to_fraction(fit, 0.01))
low, high = np.percentile(boot, [16, 84], axis=0)
spread = (high - low) / 2
# 60 replicas and skewed estimates allow only a factor-of-two comparison
assert np.all((spread / errors > 0.5) & (spread / errors < 2.0))
natural = errors * np.concatenate(([best[0] * (1 - best[0])], best[1:]))
for name, value, err, s, e in zip(NAMES, best, natural, spread, errors):
    unit = " s" if name.startswith("eta") else ""
    print(f"{name} = {value:.4g} +- {err:.2g}{unit}; "
          f"bootstrap/curvature error {s/e:.2f}")

t1 = time_to_fraction(best, 0.01)
t1_low, t1_high = np.percentile(boot_t1, [16, 84])
print(f"time to 1% failed: fit {t1:.3f} s, "
      f"true {time_to_fraction(TRUE, 0.01):.3f} s")
print(f"  bootstrap 16-84% range {t1_low:.3f} to {t1_high:.3f} s")
print(f"  single Weibull {time_to_fraction(single, 0.01):.2f} s, intrinsic "
      f"part alone {best[4]*(-np.log(0.99))**(1/best[3]):.1f} s")

# ---------- size of neglected effects for a thin SiO2/HfO2 stack ----------
volts, d_sio2, d_hfo2, k_sio2, k_hfo2 = 2.0, 0.8, 2.0, 3.9, 20.0
eot = d_sio2 + d_hfo2 * k_sio2 / k_hfo2
field_sio2 = 10 * volts / eot              # V/nm to MV/cm
field_hfo2 = field_sio2 * k_sio2 / k_hfo2
exponent, eot_spread = 40.0, 0.01
kelvin, kelvin_spread, activation = 398.0, 2.0, 0.7
delay_mean, read_step = 2.0, 0.1
k_ev = constants.k / constants.e
log_spread_eot = exponent * eot_spread
log_spread_temp = activation * kelvin_spread / (k_ev * kelvin ** 2)
print(f"stack: SiO2 {d_sio2} nm, HfO2 {d_hfo2} nm (k {k_hfo2:.0f}), "
      f"EOT {eot:.2f} nm, {volts} V")
print(f"fields: SiO2 {field_sio2:.1f} MV/cm, HfO2 {field_hfo2:.1f} MV/cm")
print(f"ln-time spread: EOT {100*eot_spread:.0f}%, exponent {exponent:.0f}: "
      f"{log_spread_eot:.2f}")
print(f"ln-time spread: {kelvin_spread:.0f} K at {kelvin:.0f} K, "
      f"{activation} eV: {log_spread_temp:.3f}")

n_big = 8000
big_def, big_e, big_i = draw_lifetimes(TRUE, n_big, rng)
big_life = np.where(big_def, big_e, big_i)
big_removal = draw_removal(n_big, rng)
normal = rng.normal(size=n_big)
delay = rng.exponential(delay_mean, n_big)
cases = {
    "none": big_life,
    "competing wear-out": np.where(big_def, np.minimum(big_e, big_i), big_i),
    "EOT spread": big_life * np.exp(log_spread_eot * normal),
    "temperature spread": big_life * np.exp(log_spread_temp * normal),
    f"{delay_mean:.0f} s mean delay": big_life + delay,
    f"{read_step} s read step": read_step * np.ceil(big_life / read_step)}
print(f"refits of {n_big} units with one neglected effect added:")
print("  p, beta_e, eta_e/s, beta_i, eta_i/s, time to 1% failed/s")
for label, life in cases.items():
    tb, fb = censor(life, big_removal)
    fit = direct_fit(TRUE, tb, fb)
    assert loglik(fit, tb, fb) >= loglik(TRUE, tb, fb)
    print(f"{label}: {fit[0]:.4f} {fit[1]:.3f} {fit[2]:.2f} {fit[3]:.3f} "
          f"{fit[4]:.0f} {time_to_fraction(fit, 0.01):.3f}")

print("verified")
```

Running it gives:

```
true p, beta_e, eta_e/s, beta_i, eta_i/s: 0.1 0.8 10.0 1.6 1000.0
units 600, end of test 1200 s, mean random removal time 4000 s
breakdowns 382, censored 218, of these removed early 98
defective units in sample 66
extrinsic weight at 20 s, survivor: 0.0191, counted 0.0190
extrinsic weight at 20 s, breakdown: 0.899, counted 0.909
first step of start 2: gain in Q 177.542, gain in lnL 199.909
plain EM, start 2, lnL after steps 0, 1, 5, 20: -3160.366 -2960.457 -2955.127 -2953.819
each start: p, beta_e, eta_e/s, beta_i, eta_i/s; then its end point
start 1: 0.1 1.0 30.0 1.0 800.0
  end: 0.1044 0.884 10.65 1.450 1068.0; lnL -2945.8432; EM steps 14
start 2: 0.5 1.0 100.0 1.0 1000.0
  end: 0.1044 0.884 10.65 1.450 1068.0; lnL -2945.8432; EM steps 24
start 3: 0.05 0.5 5.0 2.0 1000.0
  end: 0.1044 0.884 10.65 1.450 1068.0; lnL -2945.8432; EM steps 14
start 4: 0.3 2.0 300.0 2.0 1000.0
  end: 0.1044 0.884 10.65 1.450 1068.0; lnL -2945.8432; EM steps 38
start 5: 0.5 0.5 500.0 3.0 500.0
  end: 0.1044 0.884 10.65 1.450 1068.0; lnL -2945.8432; EM steps 148
start 6: 0.02 8.0 700.0 1.0 800.0
  end: 0.1044 0.884 10.65 1.450 1068.0; lnL -2945.8432; EM steps 156
start 7: 0.5 1.0 600.0 1.0 600.0
  end: 0.5000 0.799 1027.22 0.799 1027.2; lnL -2999.1978; EM steps 4
smallest gain in any EM step of any start: 0.0e+00
starts that reach the best lnL: 6 of 7
single Weibull: beta 0.799, eta 1027.2 s, lnL -2999.1978
lnL of mixture minus single Weibull: 53.35
density weights for survivors: lnL falls by 0.648 in one step
spike at 424.1 s beats best fit above log10(beta) = 26.2
error kept per plain EM step: 0.5468, from information 0.5468
hard case, true eta_e 50 s: settled True, EM steps 2728
  end: 0.2520 0.724 274.75 1.671 1162.3; error kept per step 0.99957
direct maximisation: lnL -2945.8432
p = 0.1044 +- 0.014; bootstrap/curvature error 1.03
beta_e = 0.884 +- 0.1; bootstrap/curvature error 1.11
eta_e = 10.65 +- 1.9 s; bootstrap/curvature error 1.17
beta_i = 1.45 +- 0.083; bootstrap/curvature error 0.89
eta_i = 1068 +- 42 s; bootstrap/curvature error 0.84
time to 1% failed: fit 0.791 s, true 0.600 s
  bootstrap 16-84% range 0.572 to 1.256 s
  single Weibull 3.25 s, intrinsic part alone 44.8 s
stack: SiO2 0.8 nm, HfO2 2.0 nm (k 20), EOT 1.19 nm, 2.0 V
fields: SiO2 16.8 MV/cm, HfO2 3.3 MV/cm
ln-time spread: EOT 1%, exponent 40: 0.40
ln-time spread: 2 K at 398 K, 0.7 eV: 0.103
refits of 8000 units with one neglected effect added:
  p, beta_e, eta_e/s, beta_i, eta_i/s, time to 1% failed/s
none: 0.0903 0.847 9.65 1.595 981 0.767
competing wear-out: 0.0903 0.847 9.65 1.595 981 0.767
EOT spread: 0.0830 0.829 8.38 1.394 986 0.702
temperature spread: 0.0896 0.842 9.56 1.574 981 0.757
2 s mean delay: 0.0875 1.168 11.95 1.582 981 1.957
0.1 s read step: 0.0898 0.874 9.67 1.592 980 0.837
verified
```
